Choosing the Integrator for Thermal Spin Dynamics: Heun or Euler–Maruyama

Spin-dynamics modules fed with moments and energies from electronic-structure calculations may offer a choice of time integrator. At finite temperature this choice can decide which equation is solved. The stochastic Heun scheme, with the spin renormalized after each step, converges to the Stratonovich magnetization equation and, as the step goes to zero, samples its Boltzmann distribution. Euler–Maruyama without a correction converges to a different equation. Relative to the right one it has an extra drift +2Dm, where m is the spin direction and D its rotational diffusion constant, and the spin grows longer however small the step. For isotropic noise, renormalizing each Euler step removes this fault, but at weak damping it leaves a larger step error than Heun has.

**The equation behind the setting**

Consider one classical spin with |m| = 1, energy E(m), angular momentum of magnitude S and damping α. Its direction m is taken along the magnetic moment, which for electron spin points against the angular momentum; this fixes the sign of the precession. Units with ħ = 1 are used. The field enters as an energy, h = −∂E/∂m. With Q = S(1+α²),

dm/dt = −[m×(h+η) + α m×(m×(h+η))]/Q.

The thermal field η is white noise with independent components:

⟨η_i(t) η_j(t′)⟩ = s² δ_ij δ(t−t′).

Over a step dt its impulse is s ΔW_k, where the ΔW_k are independent Gaussian numbers of mean zero and variance dt. Let e_k be the Cartesian unit vectors and c = s/Q. The equation then has a regular part A and three noise fields G_k:

A = −[m×h + α m×(m×h)]/Q,
G_k = −c[m×e_k + α m×(m×e_k)].

All of them are perpendicular to m. Because G_k depends on m, white noise needs a convention. A physical thermal field has a short but finite correlation time, and the Stratonovich convention is the limit in which that time vanishes.

**The drift hidden in the noise**

Hold the noise constant during dt. The spin then follows an ordinary flow along

F = A dt + Σ_k G_k ΔW_k

for one unit of auxiliary time. Taylor expansion gives

m_new = m + F + ½(F·∇)F + terms of third order in F.

F is of size √dt, so the second-order term matters. Since ⟨ΔW_j ΔW_k⟩ = δ_jk dt, its mean at order dt is

½ dt Σ_k (G_k·∇)G_k.

To evaluate it, write L = |m|² and m×(m×e_k) = m m_k − L e_k. The derivative of G_k along a vector v is

(v·∇)G_k = −c[v×e_k + α(v m_k + m v_k − 2e_k m·v)].

For v = G_k the last term vanishes, because m·G_k = 0. Three sums remain.

First, (m×e_k)×e_k = e_k m_k − m, which sums to m − 3m = −2m. The damping part gives α(m m_k − L e_k)×e_k, which sums to α m×m = 0. Hence

Σ_k G_k×e_k = −c(−2m) = 2cm.

Second, Σ_k G_k m_k replaces e_k by m inside G_k, and m×m = 0, so this sum vanishes.

Third, the k-th component of m×e_k is zero, and that of m×(m×e_k) is m_k² − L. Hence

Σ_k (G_k)_k = −cα(L − 3L) = 2cαL.

Together,

½ Σ_k (G_k·∇)G_k = −½c[2cm + α m(2cαL)] = −c²(1+α²L)m.

Define D = c²(1+α²)/2. At |m| = 1 the correction is −2Dm. The Itô form of the physical equation, in which the noise has no mean effect within a step, is therefore

dm = (A − 2Dm) dt + Σ_k G_k dW_k.

The inward drift has a simple meaning. Random sideways steps along a tangent would leave the sphere, and −2Dm bends them back.

**How strong the noise must be**

In the tangent plane, let J be the quarter turn v → m×v, so that J² = −1. There m×(m×v) = −v, and the noise matrix is G = −c(J−α). Because Jᵀ = −J,

GGᵀ = c²(J−α)(−J−α) = c²(1+α²) = 2D.

In three dimensions this reads GGᵀ = 2D(1−mmᵀ). The second derivatives from this covariance and the drift −2Dm combine to D times the Laplacian on the sphere. The probability density ρ thus has the current

j = ρA − D∇ρ, with A = −m×h/Q + αh_⊥/Q.

Here h_⊥ is the tangential part of h. For ρ ∝ exp(−E/kT), ∇ρ = ρh_⊥/kT. The dissipative current vanishes if α/Q = D/kT, which gives

D = αkT/[S(1+α²)], s² = 2αS kT, c² = 2D/(1+α²).

The middle relation follows from D = s²/(2SQ). The remaining precession current runs along contours of constant E and has no divergence, so the Boltzmann density is stationary.

**Why Heun gets the drift right**

The Heun step uses the same ΔW_k in both stages and recomputes the field at the predicted spin:

m̃ = m + F(m),
m_new = m + ½[F(m) + F(m̃)].

Expanding F(m̃) = F + (F·∇)F + … gives

m_new = m + F + ½(F·∇)F + terms of third order in F.

Through second order this is the flow of the previous section, so the mean contains −2Dm dt without being told to. Drawing new noise for the second stage would destroy the product that produces it. It would also halve the noise variance, because the step would average two independent draws.

The third-order terms are of size dt^(3/2), but their leading part is odd in the noise and averages to zero. Their mean is of order dt². The same counting applies to the second and third moments of the increment. One step therefore reproduces the average of a smooth function with an error of order dt².

Renormalization does not spoil this. Differentiating m·F = 0 along F gives |F|² + m·(F·∇)F = 0, so the second-order part of |m_new|² − 1 cancels. The length defect begins at third order and has a mean of order dt². Removing it changes the moments at that order too.

Let P be the true averaging operator for one step and P_H that of renormalized Heun. After N = T/dt steps,

P_Hᴺf − Pᴺf = Σ_n P_H^(N−n−1) (P_H − P) Pⁿf, n = 0 … N−1.

For smooth E, Pⁿf stays smooth on the sphere with derivatives bounded up to T, and P_H cannot enlarge a maximum. Each term is of order dt², and there are T/dt of them, so the error at fixed T is of order dt. This is weak order one: it concerns averages, not single trajectories.

For equilibrium sampling, take the stationary laws of the scheme as dt → 0. Any limit of them is stationary under the true equation. For α > 0 and T > 0 the noise reaches all tangent directions, so that stationary law is unique, and it is the Boltzmann law.

**What uncorrected Euler does**

Euler–Maruyama uses m_new = m + F(m). Its mean increment is A dt, and −2Dm is missing. For a free spin, h = 0, the true mean decays as m(0)exp(−2Dt), while the Euler mean does not decay.

The length follows from m·F = 0:

|m_new|² = |m|² + |F|².

It can never decrease. The vectors m×e_k and m×(m×e_k) are perpendicular, and their squares sum over k to 2L and 2L². The mean growth in the small-step limit is thus

dL/dt = Σ_k |G_k|² = 2c²L(1+α²L).

Squared noise increments added over many steps have fluctuations that vanish as √dt, so L becomes deterministic. To integrate from L = 1, use

1/[L(1+α²L)] = 1/L − α²/(1+α²L),

which gives ln[L/(1+α²L)] = 2c²t − ln(1+α²). With q = exp(2c²t)/(1+α²),

L = q/(1−α²q).

At short times L ≈ 1 + 4Dt. The length diverges when α²q = 1, at

t* = ln(1+1/α²)/(2c²).

The divergence belongs to the double cross product as written. If a program divides that product by |m|, the second sum becomes 2L, and dL/dt = 4DL gives L = exp(4Dt). The length still grows, but without a finite explosion time.

**What a long spin does to switching**

On the unit sphere the missing drift is radial, so the direction is at first unharmed. It goes wrong as the length r = |m| grows. Take a uniaxial energy E = −Km_z², with minima at m_z = ±1 and a barrier K. Let u = m/r and let θ be its polar angle. The field is h_z = 2Kr cos θ. Dividing A and G_k by r leaves a factor r in front of the damping terms:

drift toward the pole = αr(2Kr cos θ) sin θ/Q,
D_r = c²(1+α²r²)/2 = D(1+α²r²)/(1+α²).

For a unit spin the drift toward the pole is 2(K/kT)D cos θ sin θ. Writing the new drift as 2Δ_r D_r cos θ sin θ defines the barrier ratio that the direction feels:

Δ_r = αr²K/(Q D_r) = (K/kT) r²(1+α²)/(1+α²r²).

For weak damping and αr ≪ 1 it grows nearly as r². Plain Euler then suppresses reversal.

**Renormalized Euler and its step limit**

For a unit spin and a tangential increment F, renormalization gives

(m+F)/√(1+|F|²) ≈ m + F − ½|F|²m.

The mean of |F|² is 4D dt at leading order, so the last term supplies −2Dm dt. The scheme is consistent, but precession spoils it at larger steps. With ω = h_z/Q, the precession displacement is ω dt sin θ. Renormalization then changes z = m_z by −½ω²dt² z sin²θ per step, while damping contributes αω dt sin²θ. The net rate is

αω sin²θ [1 − ω dt z/(2α)].

The step must satisfy ω dt ≪ 2α, which is severe at weak damping. For the uniaxial spin, ω = ω₁z with ω₁ = 2K/Q, and the bracket is 1 − κz² with κ = ω₁dt/(2α). The step error acts as a lowered barrier.

**The switching rate as a reference**

For functions of z alone, the equation for averages is ∂f/∂t = 𝓛f with

𝓛f = D{[(1−z²)f′]′ + (2Kz/kT)(1−z²)f′}.

The first term is the Laplacian on the sphere. The second is A_z f′, with A_z = 2αKz(1−z²)/Q. The smallest nonzero decay rate λ of 𝓛 governs the exchange between the wells.

For a high barrier, Δ = K/kT ≫ 1, it can be found by hand. Let n₊ and n₋ be the well populations. Near a pole, ρ = g± exp(Δz²), and the integral over the well gives n± ≈ g± exp(Δ)/(2Δ). A steady current I from + to − obeys

g₊ − g₋ = (I/D)∫exp(−Δz²)/(1−z²) dz ≈ (I/D)√(π/Δ),

where the integral is taken across the barrier. Since d(n₊−n₋)/dt = −2I,

λ ≈ 4DΔ^(3/2) exp(−Δ)/√π.

This is twice the one-way switching rate, because both wells exchange spins. With the renormalized Euler error, Δz² becomes Δ(z² − κz⁴/2). The exponent at the pole falls by Δκ/2 and the slope there by the factor 1−κ, so λ is multiplied by about (1−κ)exp(Δκ/2).

**A worked case**

Take a model spin with S = 100, α = 0.1, K = 0.1 eV and kT = 0.025 eV, so Δ = 4. Times are in ħ/eV and rates in eV/ħ. Then

D = 0.1×0.025/(100×1.01) = 2.475×10⁻⁵,
c² = 2D/1.01 = 4.901×10⁻⁵.

Expanding 𝓛 in 30 Legendre polynomials and diagonalizing gives λ = 6.427×10⁻⁶. The relaxation time 1/λ is 1.556×10⁵, or 102 ps. The high-barrier formula gives 8.2×10⁻⁶, about 27% above the numerical rate: a barrier of 4kT is not yet high.

The step error of the renormalized schemes can be found without random numbers. One averages Legendre polynomials of the new m_z over the Gaussian noise by quadrature and diagonalizes the resulting one-step matrix. The slow rates, relative to λ, are:

dt = 20: Heun 0.998, Euler 1.240
dt = 5: Heun 0.9994, Euler 1.056
dt = 1.25: Heun 0.9998, Euler 1.014

For Euler at dt = 20, ω₁ = 0.2/101 = 0.00198 and κ = 0.198. The estimate 0.802×exp(0.396) = 1.19 accounts for most of the excess. At dt = 5 it gives 1.05. The Boltzmann average of m_z² is 0.7046. At dt = 20 Heun gives 0.7051 and renormalized Euler 0.6727.

Plain Euler behaves differently. At t = 5000, q = exp(0.490)/1.01 = 1.616, so

L = 1.616/(1−0.01616) = 1.643, |m| = 1.28.

Simulations of 4000 spins, started at m_z = 1, give mean L = 1.664 for dt = 5 and 1.653 for dt = 2.5. Linear extrapolation to zero step gives 1.643. A smaller step thus leads to the wrong length, not back to one. The spread between spins falls from 0.029 to 0.019. Heun without renormalization, run with 2000 spins to the same time, has a root-mean-square deviation of L from one of 3.6×10⁻⁴ at dt = 10 and 1.7×10⁻⁴ at dt = 5.

The explosion time is

t* = ln(101)/(2×4.901×10⁻⁵) = 4.71×10⁴,

or 31 ps. The small-step limit of plain Euler ceases to exist before one relaxation time has passed.

Now ask for the probability that a spin started at m_z = 1 has m_z < 0 at t = 20000. The eigenfunctions of 𝓛 give 3.8%. Plain Euler with dt = 5 and 10,000 spins gives 0.24%. Its mean length is then 2.88, against 2.75 in the small-step limit. At r = 1.5 the barrier ratio has already risen from 4 to 8.9, which is why reversals become rare.

Renormalized Heun with dt = 20 and 20,000 spins gives 4.18%, with an expected sampling error of 0.14 percentage points. This lies 2.7 standard errors above the reference, a rather large deviation. The step error in the slow rate is 0.2% and has the opposite sign, so it does not explain the excess. A sampling fluctuation is the likely cause, but this one ensemble does not prove it.

**Guidance for the setting**

Choose Heun with renormalization. Make sure that both stages share one noise draw and that the field is recomputed at the predicted spin. The impulse of each noise component must scale as √dt. Keep ω dt and D dt well below one. At weak damping also keep (ω dt)³ ≪ 8α: a Heun precession step lengthens the part of m transverse to the field by a factor of about 1 + (ω dt)⁴/8, and renormalization then shortens m_z, against the damping. For the uniaxial spin this lowers the barrier exponent of the switching rate by Δ(ω₁dt)³/(24α), so rates over a high barrier also need this number to be small. Finally, halve the step and compare the averages of interest.

If Euler is the available choice, renormalize every step and respect ω dt ≪ 2α. Switching rates over a high barrier also need κΔ ≪ 2, because the step error enters their exponent. To identify an unknown integrator, switch renormalization off and follow |m|² at a fixed short time. A growth near 4Dt that survives smaller steps indicates the missing drift. A surviving growth near 2Dt is what Heun gives when its second stage wrongly draws new noise. A deviation that shrinks with dt is an ordinary step error.

The repair by renormalization relies on isotropic noise. Suppose the noise acts along z alone and without damping, G = −c m×e_z. The true correction is

½(G·∇)G = ½c²(m×e_z)×e_z = −½c²(m_x, m_y, 0).

It leaves m_z unchanged, as rotation about z must. Renormalized Euler instead adds −½c²(1−m_z²)m, which pulls m_z toward zero. Heun contains the true correction in this case as well, because its second-order term did not assume isotropy.
